# Does mean electron energy fix the ionization rate in argon?: a program that tests the result

```python
"""
Result under test: equal mean electron energy does not imply equal ionization
rate coefficient k = <sigma v>. Maxwellian and two-temperature electron energy
distributions with the same mean are compared for ground-state argon.

Symbols: energies and temperatures in eV, cross sections in cm^2, speeds in
cm/s, k in cm^3/s. F(energy) is the distribution normalized to one. B and U are
the binding and kinetic energy of an orbital, N its number of electrons.
The cross section is the binary-encounter-Bethe (BEB) model with Hartree-Fock
orbital data, a model and not a measurement.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.special import gamma, gammainc, gammaincc
from pyscf import gto, scf

HARTREE = const.physical_constants["Hartree energy in eV"][0]
RYDBERG = HARTREE / 2
BOHR_CM = 100 * const.physical_constants["Bohr radius"][0]
SPEED_1EV = 100 * np.sqrt(2 * const.e / const.m_e)

# ---------- argon orbitals from Hartree-Fock ----------
atom = gto.M(atom="Ar 0 0 0", basis="aug-cc-pvtz", verbose=0)
hf = scf.RHF(atom)
hf.conv_tol = 1e-10
hf.kernel()
assert hf.converged
orbitals = hf.mo_coeff
kinetic = np.einsum("pi,pq,qi->i", orbitals, atom.intor("int1e_kin"), orbitals)
# virial theorem: total kinetic energy equals minus the total energy
assert abs(2 * kinetic[:9].sum() / (-hf.e_tot) - 1) < 2e-3
assert np.ptp(hf.mo_energy[6:9]) < 1e-5
B3s, U3s = -hf.mo_energy[5] * HARTREE, kinetic[5] * HARTREE
B3p, U3p = -hf.mo_energy[6:9].mean() * HARTREE, kinetic[6:9].mean() * HARTREE
SHELLS = [(B3p, U3p, 6), (B3s, U3s, 2)]


def prefactor(B, N):
    return 4 * np.pi * BOHR_CM**2 * N * (RYDBERG / B)**2


def beb(energy, shells=SHELLS, divisor=1):
    """Total BEB cross section; divisor=3 is the variant for n=3 shells."""
    total = np.zeros_like(np.asarray(energy, dtype=float))
    for B, U, N in shells:
        t = np.maximum(np.asarray(energy) / B, 1.0)
        bracket = (0.5 * np.log(t) * (1 - 1 / t**2) + 1 - 1 / t
                   - np.log(t) / (t + 1))
        total = total + prefactor(B, N) / (t + (U / B + 1) / divisor) * bracket
    return total


# total cross section against integration over the ejected-electron energy
for energy in (20.0, 45.0, 100.0):
    t = energy / B3p

    def differential(w):
        a, b = 1 / (w + 1), 1 / (t - w)
        return -(a + b) / (t + 1) + a**2 + b**2 + np.log(t) * (a**3 + b**3)

    integral = quad(differential, 0, (t - 1) / 2, epsabs=1e-12)[0]
    direct = prefactor(B3p, 6) / (t + U3p / B3p + 1) * integral
    assert abs(direct / beb(energy, [(B3p, U3p, 6)]) - 1) < 1e-8

# ---------- quadrature nodes, with panel edges at every threshold ----------
EXCITATION = 11.5        # rough first excitation threshold of argon
META_BINDING = 4.2       # rough binding energy of the metastable's electron
ROUGH_THRESHOLD = 15.8   # rough measured ionization threshold
edges = np.unique(np.concatenate([
    [0.0], np.geomspace(1e-6, 0.5, 16), np.arange(1.0, 60.0, 0.5),
    np.geomspace(60, 8000, 70),
    [B3p, B3s, EXCITATION, META_BINDING, ROUGH_THRESHOLD]]))
x_ref, w_ref = np.polynomial.legendre.leggauss(12)
half = np.diff(edges) / 2
E = ((edges[:-1] + half)[:, None] + half[:, None] * x_ref).ravel()
W = (half[:, None] * w_ref).ravel()
V = SPEED_1EV * np.sqrt(E)
SIGMA = beb(E)


def maxwell(T):
    return 2 / np.sqrt(np.pi) * T**-1.5 * np.sqrt(E) * np.exp(-E / T)


def mixture(cold, hot, fraction):
    return (1 - fraction) * maxwell(cold) + fraction * maxwell(hot)


def broken(body, tail):
    """Slope 1/body below the excitation threshold and 1/tail above it."""
    exponent = np.where(E < EXCITATION, E / body,
                        EXCITATION / body + (E - EXCITATION) / tail)
    shape = np.sqrt(E) * np.exp(-exponent)
    return shape / np.sum(W * shape)


def mean_energy(F):
    return np.sum(W * E * F)


def rate(F, sigma=SIGMA):
    return np.sum(W * sigma * V * F)


def above_threshold(F):
    return np.sum((W * F)[E > B3p])


# ---------- linear threshold law and its Maxwellian rate ----------
SLOPE = prefactor(B3p, 6) / (2 * B3p * (U3p / B3p + 2))
LINEAR = SLOPE * np.maximum(E - B3p, 0)


def linear_rate(T):
    mean_speed = 100 * np.sqrt(8 * const.e * T / (np.pi * const.m_e))
    return SLOPE * mean_speed * (B3p + 2 * T) * np.exp(-B3p / T)


for T in (0.75, 3.0):
    assert abs(rate(maxwell(T), LINEAR) / linear_rate(T) - 1) < 1e-7
# The BEB rate approaches the linear law as T goes to zero. The excess is
# proportional to T only when T/B is very small, so low temperatures are used.
excess = [rate(maxwell(T)) / linear_rate(T) - 1 for T in (0.1, 0.05)]
assert 0 < excess[1] < 0.05 and 1.8 < excess[0] / excess[1] < 2.2
# first-order coefficient in T/B, extrapolated to zero temperature
scaled = [excess[0] * B3p / 0.1, excess[1] * B3p / 0.05]
coefficient = 2 * (1 - 1 / (U3p / B3p + 2))
assert abs((2 * scaled[1] - scaled[0]) / coefficient - 1) < 0.02

# ---------- hot-tail example ----------
COLD, HOT, FRACTION = 0.5, 3.0, 0.1
T_EQUAL = (1 - FRACTION) * COLD + FRACTION * HOT
F_max, F_two = maxwell(T_EQUAL), mixture(COLD, HOT, FRACTION)
for F in (F_max, F_two):
    assert abs(np.sum(W * F) - 1) < 1e-6
    assert abs(mean_energy(F) / (1.5 * T_EQUAL) - 1) < 1e-6
k_max, k_two = rate(F_max), rate(F_two)
ratio = k_two / k_max
assert ratio > 100
estimate = (FRACTION * np.sqrt(HOT / T_EQUAL) * (B3p + 2 * HOT)
            / (B3p + 2 * T_EQUAL) * np.exp(B3p / T_EQUAL - B3p / HOT))
assert 0.5 < estimate / ratio < 2
tail_max, tail_two = above_threshold(F_max), above_threshold(F_two)
per_tail_ratio = (k_two / tail_two) / (k_max / tail_max)
# most of the logarithm of the ratio comes from the number of tail electrons
assert abs(np.log(per_tail_ratio)) < 0.2 * np.log(ratio)
cold_share = (1 - FRACTION) * rate(maxwell(COLD)) / k_two
T_match = brentq(lambda T: np.log(rate(maxwell(T)) / k_two), T_EQUAL, HOT)

# Monte Carlo: Cartesian velocities, no energy distribution used
rng = np.random.default_rng(7)
samples = 3_000_000
T_sample = np.where(rng.random(samples) < FRACTION, HOT, COLD)
square = sum(rng.standard_normal(samples)**2 for _ in range(3))
energy_mc = 0.5 * T_sample * square
fast = energy_mc[energy_mc > B3p]
product = beb(fast) * SPEED_1EV * np.sqrt(fast)
k_mc = product.sum() / samples
error_mc = np.sqrt((product**2).sum() / samples - k_mc**2) / np.sqrt(samples)
assert error_mc < 0.05 * k_two and abs(k_mc - k_two) < 5 * error_mc
assert abs(energy_mc.mean() - 1.5 * T_EQUAL) < 5 * energy_mc.std() / samples**0.5

# ---------- convexity of the Maxwellian rate decides the sign ----------


def curvature(T):
    h = 0.02 * T
    return (rate(maxwell(T + h)) - 2 * rate(maxwell(T))
            + rate(maxwell(T - h))) / h**2


T_grid = np.geomspace(0.4, 150, 150)
signs = np.sign([curvature(T) for T in T_grid])
changes = np.flatnonzero(np.diff(signs))
assert signs[0] > 0 and len(changes) == 1
T_inflect = brentq(curvature, T_grid[changes[0]], T_grid[changes[0] + 1])
for _ in range(40):
    low, high = np.sort(rng.uniform(0.5, 0.95 * T_inflect, 2))
    part = rng.uniform(0.05, 0.95)
    assert (rate(mixture(low, high, part))
            > rate(maxwell((1 - part) * low + part * high)))
low, high = 1.2 * T_inflect, 3 * T_inflect
assert high < T_grid[-1]
reverse = rate(mixture(low, high, 0.5)) / rate(maxwell((low + high) / 2))
assert reverse < 1

# ---------- depleted-tail example ----------
T_B, TAIL = 3.0, 1.5
BODY = brentq(lambda T: mean_energy(broken(T, TAIL)) - 1.5 * T_B, 2.5, 8)
F_dep = broken(BODY, TAIL)
k_b, k_dep = rate(maxwell(T_B)), rate(F_dep)
assert abs(mean_energy(F_dep) - mean_energy(maxwell(T_B))) < 1e-5
assert k_dep < 0.5 * k_b


def moment(power):
    """Integral of energy**(power-1) times the broken exponential."""
    lower = BODY**power * gammainc(power, EXCITATION / BODY)
    upper = (np.exp(EXCITATION / TAIL - EXCITATION / BODY) * TAIL**power
             * gammaincc(power, EXCITATION / TAIL))
    return gamma(power) * (lower + upper)


assert abs(moment(2.5) / moment(1.5) / (1.5 * T_B) - 1) < 1e-5
closed = (SPEED_1EV * SLOPE * TAIL**2 * (B3p + 2 * TAIL)
          * np.exp(-EXCITATION / BODY - (B3p - EXCITATION) / TAIL)
          / moment(1.5))
assert abs(rate(F_dep, LINEAR) / closed - 1) < 1e-5

# ---------- all distributions with this mean: linear program ----------
mean_A = 1.5 * T_EQUAL
best = minimize_scalar(lambda e: -beb(e) / np.sqrt(e) * 1e16,
                       bounds=(B3p, 200), method="bounded")
k_bound = mean_A * beb(best.x) * SPEED_1EV / np.sqrt(best.x)
grid = np.arange(0, 200.1, 0.25)
gain = beb(grid) * SPEED_1EV * np.sqrt(grid) / 1e-8
constraints = dict(A_eq=np.vstack([np.ones_like(grid), grid]),
                   b_eq=[1, mean_A], bounds=(0, None), method="highs")
largest = linprog(-gain, **constraints)
smallest = linprog(gain, **constraints)
assert largest.success and smallest.success
assert abs(-largest.fun * 1e-8 / k_bound - 1) < 1e-3
assert abs(smallest.fun) < 1e-9

# ---------- discharge numbers and neglected effects ----------
PRESSURE_MTORR, GAS_K, N_E, GAP_CM = 30.0, 300.0, 1e10, 5.0
n_gas = PRESSURE_MTORR * 1e-3 * const.torr / (const.k * GAS_K) * 1e-6

META_FRACTION = 1e-5
sigma_meta = np.where(E > META_BINDING, 4 * np.pi * BOHR_CM**2 * RYDBERG**2
                      / E * (1 / META_BINDING - 1 / E), 0)
meta_max, meta_two = rate(F_max, sigma_meta), rate(F_two, sigma_meta)
ratio_meta = ((k_two + META_FRACTION * meta_two)
              / (k_max + META_FRACTION * meta_max))

shifted = beb(E, [(ROUGH_THRESHOLD, U3p, 6), (B3s, U3s, 2)])
variant = beb(E, divisor=3)
ratio_shifted = rate(F_two, shifted) / rate(F_max, shifted)
ratio_variant = rate(F_two, variant) / rate(F_max, variant)

n_si = N_E * 1e6
debye = np.sqrt(const.epsilon_0 * T_EQUAL / (n_si * const.e))
coulomb_log = np.log(12 * np.pi * n_si * debye**3)
v_hot = SPEED_1EV / 100 * np.sqrt(1.5 * HOT)
nu_ee = (n_si * const.e**4 * coulomb_log
         / (4 * np.pi * const.epsilon_0**2 * const.m_e**2 * v_hot**3))
nu_transit = v_hot / (GAP_CM / 100)

# ---------- output ----------
print(f"Ar 3p: B = {B3p:.2f} eV, U = {U3p:.1f} eV")
print(f"Ar 3s: B = {B3s:.2f} eV, U = {U3s:.1f} eV")
print(f"BEB cross section at 100 eV: {beb(100.0):.3e} cm^2")
print(f"threshold slope C: {SLOPE:.3e} cm^2/eV")
print("-- hot tail against Maxwellian --")
print(f"cold, hot temperature: {COLD}, {HOT} eV; hot fraction {FRACTION}")
print(f"equal-mean Maxwellian temperature: {T_EQUAL:.3f} eV")
print(f"mean energy, Maxwellian: {mean_energy(F_max):.4f} eV")
print(f"mean energy, two-temperature: {mean_energy(F_two):.4f} eV")
print(f"k Maxwellian: {k_max:.3e} cm^3/s")
print(f"k two-temperature: {k_two:.3e} cm^3/s")
print(f"k two-temperature, Monte Carlo: {k_mc:.3e} +- {error_mc:.1e} cm^3/s")
print(f"ratio of k: {ratio:.3e}; linear-law estimate {estimate:.3e}")
print(f"fraction above threshold, Maxwellian: {tail_max:.3e}")
print(f"fraction above threshold, two-temperature: {tail_two:.3e}")
print(f"ratio of tail fractions: {tail_two / tail_max:.3e}")
print(f"ratio of k per tail electron: {per_tail_ratio:.2f}")
print(f"cold group's share of k: {cold_share:.1e}")
print(f"Maxwellian temperature with the same k: {T_match:.3f} eV")
print(f"its mean energy: {1.5 * T_match:.3f} eV")
print(f"-- mixtures with mean {mean_A:.3f} eV, cold group {COLD} eV --")
for part in (0.02, 0.05, 0.1, 0.2):
    hot = COLD + (T_EQUAL - COLD) / part
    F = mixture(COLD, hot, part)
    assert abs(mean_energy(F) / mean_A - 1) < 1e-6
    print(f"hot fraction {part:.2f}, hot {hot:.2f} eV: k = {rate(F):.3e} cm^3/s")
print(f"upper limit of k at this mean: {k_bound:.3e} cm^3/s")
print(f"energy of the ionizing electrons at the limit: {best.x:.1f} eV")
print(f"inflection temperature of Maxwellian k(T): {T_inflect:.2f} eV")
print(f"reverse case: {low:.1f} and {high:.1f} eV, half each")
print(f"reverse case, k mixture / k Maxwellian: {reverse:.4f}")
print("-- depleted tail against Maxwellian --")
print(f"Maxwellian {T_B} eV, mean {1.5 * T_B:.2f} eV; break {EXCITATION} eV")
print(f"body temperature {BODY:.3f} eV, tail temperature {TAIL} eV")
print(f"k Maxwellian: {k_b:.3e} cm^3/s")
print(f"k depleted tail: {k_dep:.3e} cm^3/s")
print(f"Maxwellian / depleted: {k_b / k_dep:.2f}")
print("-- discharge and neglected effects --")
print(f"pressure {PRESSURE_MTORR:.0f} mTorr, gas {GAS_K:.0f} K, gap {GAP_CM} cm")
print(f"gas density: {n_gas:.3e} cm^-3; electron density {N_E:.0e} cm^-3")
print(f"ionization frequency, Maxwellian: {n_gas * k_max:.3e} 1/s")
print(f"ionization frequency, two-temperature: {n_gas * k_two:.3e} 1/s")
print(f"metastable binding {META_BINDING} eV, fraction {META_FRACTION:.0e}")
print(f"metastable k, Maxwellian: {meta_max:.3e} cm^3/s")
print(f"metastable k, two-temperature: {meta_two:.3e} cm^3/s")
print(f"stepwise/direct, Maxwellian: {META_FRACTION * meta_max / k_max:.3e}")
print(f"stepwise/direct, two-temp.: {META_FRACTION * meta_two / k_two:.3e}")
print(f"ratio of direct + stepwise k at this fraction: {ratio_meta:.3e}")
print(f"ratio of k, 3p threshold {ROUGH_THRESHOLD} eV: {ratio_shifted:.3e}")
print(f"ratio of k, BEB variant for n=3: {ratio_variant:.3e}")
print(f"k two-temp., BEB variant: {rate(F_two, variant):.3e} cm^3/s")
print(f"Coulomb logarithm: {coulomb_log:.1f}")
print(f"electron-electron frequency at {1.5 * HOT} eV: {nu_ee:.2e} 1/s")
print(f"transit frequency at {1.5 * HOT} eV: {nu_transit:.2e} 1/s")
print("done: every assertion held")
```

Printed output:

```
Ar 3p: B = 16.09 eV, U = 78.0 eV
Ar 3s: B = 34.77 eV, U = 103.5 eV
BEB cross section at 100 eV: 1.979e-16 cm^2
threshold slope C: 6.847e-18 cm^2/eV
-- hot tail against Maxwellian --
cold, hot temperature: 0.5, 3.0 eV; hot fraction 0.1
equal-mean Maxwellian temperature: 0.750 eV
mean energy, Maxwellian: 1.1250 eV
mean energy, two-temperature: 1.1250 eV
k Maxwellian: 3.530e-18 cm^3/s
k two-temperature: 8.601e-12 cm^3/s
k two-temperature, Monte Carlo: 8.499e-12 +- 2.0e-13 cm^3/s
ratio of k: 2.437e+06; linear-law estimate 2.447e+06
fraction above threshold, Maxwellian: 2.569e-09
fraction above threshold, two-temperature: 1.329e-03
ratio of tail fractions: 5.173e+05
ratio of k per tail electron: 4.71
cold group's share of k: 6.4e-12
Maxwellian temperature with the same k: 2.163 eV
its mean energy: 3.244 eV
-- mixtures with mean 1.125 eV, cold group 0.5 eV --
hot fraction 0.02, hot 13.00 eV: k = 2.939e-10 cm^3/s
hot fraction 0.05, hot 5.50 eV: k = 7.545e-11 cm^3/s
hot fraction 0.10, hot 3.00 eV: k = 8.601e-12 cm^3/s
hot fraction 0.20, hot 1.75 eV: k = 2.574e-13 cm^3/s
upper limit of k at this mean: 1.511e-09 cm^3/s
energy of the ionizing electrons at the limit: 57.6 eV
inflection temperature of Maxwellian k(T): 14.90 eV
reverse case: 17.9 and 44.7 eV, half each
reverse case, k mixture / k Maxwellian: 0.9371
-- depleted tail against Maxwellian --
Maxwellian 3.0 eV, mean 4.50 eV; break 11.5 eV
body temperature 3.369 eV, tail temperature 1.5 eV
k Maxwellian: 8.601e-11 cm^3/s
k depleted tail: 5.488e-12 cm^3/s
Maxwellian / depleted: 15.67
-- discharge and neglected effects --
pressure 30 mTorr, gas 300 K, gap 5.0 cm
gas density: 9.656e+14 cm^-3; electron density 1e+10 cm^-3
ionization frequency, Maxwellian: 3.408e-03 1/s
ionization frequency, two-temperature: 8.305e+03 1/s
metastable binding 4.2 eV, fraction 1e-05
metastable k, Maxwellian: 6.007e-10 cm^3/s
metastable k, two-temperature: 5.056e-09 cm^3/s
stepwise/direct, Maxwellian: 1.702e+03
stepwise/direct, two-temp.: 5.879e-03
ratio of direct + stepwise k at this fraction: 1.439e+03
ratio of k, 3p threshold 15.8 eV: 1.824e+06
ratio of k, BEB variant for n=3: 2.317e+06
k two-temp., BEB variant: 1.865e-11 cm^3/s
Coulomb logarithm: 11.5
electron-electron frequency at 4.5 eV: 4.66e+04 1/s
transit frequency at 4.5 eV: 2.52e+07 1/s
done: every assertion held
```
